# How the sum of an inverter's noise margins responds to change

**Student:** If I change an inverter's supply or sizing, its unity-gain points move. Can I predict the noise margins without locating those points again?

**Lecturer:** Start with their sum. On a falling transfer curve $f(v)$, choose input limits $a=V_{IL}<b=V_{IH}$ and set $V_{OH}=f(a)$, $V_{OL}=f(b)$. The margins $NM_L=a-f(b)$ and $NM_H=f(a)-b$ add up to

$$S=g(a)-g(b),\qquad g(v)=v+f(v).$$

On a smooth curve, $S$ is stationary where $f'(a)=f'(b)=-1$.

**Student:** Stationary need not mean greatest.

**Lecturer:** Suppose there is one high-gain region, where $f'<-1$, with $f'>-1$ on either side. Then $g$ rises, falls and rises again. Since $S$ is the net drop of $g$, it is greatest when $[a,b]$ coincides with the falling stretch. Call this maximum $S_*$. For any parameter $p$ of the curve,

$$\frac{dS_*}{dp}=\frac{\partial f}{\partial p}(a)-\frac{\partial f}{\partial p}(b),\tag{1}$$

because in the chain rule the motion of the points is multiplied by $g'(a)=g'(b)=0$.

**Student:** Give me a curve to try it on.

**Lecturer:** Take a static, unloaded CMOS inverter with $V_{DD}$ = 3.3 V and an assumed threshold magnitude $V_T$ = 0.6 V for both transistors. Use the long-channel square law without channel-length modulation or subthreshold current. With voltages as magnitudes and overdrive $V_{ov}=V_{GS}-V_T$, the current is $kV_{ov}^2/2$ in saturation and $k(V_{ov}V_{DS}-V_{DS}^2/2)$ in the triode region.

Write $r=k_n/k_p$, the overdrives as $x=v-V_T$ and $y=V_{DD}-v-V_T$, and $D=V_{DD}-2V_T>0$. Equating currents gives

$$f_+=v+V_T+\sqrt{y^2-rx^2},\qquad f_-=v-V_T-\sqrt{x^2-y^2/r}.$$

On the upper branch $f_+$ the nMOS is saturated and the pMOS is in triode; on the lower branch the roles are reversed. With either transistor off, the output sits at a rail.

**Student:** Those branches are joined by a vertical drop. That isn't smooth.

**Lecturer:** The drop lies inside the stretch where $g$ falls, so the argument stands. The upper branch leaves its rail with zero slope and steepens, since $f_+''=-rD^2/(y^2-rx^2)^{3/2}<0$. The lower is its reflection, $f_-(v;r)=V_{DD}-f_+(V_{DD}-v;1/r)$, so there is one high-gain region.

For the symmetric inverter, $r=1$, the condition $f'=-1$ gives

$$a,b=\frac{V_{DD}}2\mp\frac D8,\qquad f(a)=V_{DD}-\frac D8,\qquad f(b)=\frac D8.$$

Each margin of this model is 1.125 V. At $a$ we have $x=3D/8$ and $y=5D/8$; at $b$ these are swapped. Both square roots equal $D/2$.

**Student:** Lower the supply by 0.3 V. Doesn't the sum lose all of that?

**Lecturer:** At fixed input the weaker pMOS lets both outputs fall. The high output also follows its rail down, so expect a net loss, partly repaid by the better low level. Indeed $\partial f/\partial V_{DD}=2y/D$ is $5/4$ at $a$ and $3/4$ at $b$. By (1), the sum loses half the supply reduction.

**Student:** Raise both thresholds by 0.1 V instead. Shouldn't weaker transistors give smaller margins?

**Lecturer:** Both lose the same overdrive, but the one pulling the output away from its rail had less, so it loses the larger fraction. The outputs approach their rails and the sum grows. Differentiation gives $\partial f/\partial V_T=+1/2$ at $a$ and $-1/2$ at $b$, so $dS_*/dV_T=1$.

**Student:** Then widen the nMOS until $r$ = 2. Doesn't breaking the symmetry cost something?

**Lecturer:** A stronger nMOS lowers both outputs. With $L=\ln r$, we find $\partial f/\partial L=-9D/64$ at both points, so (1) vanishes and the sign is decided at second order.

Let subscripts denote partial derivatives. At $a$, $g_{vv}=-8/D$, $g_{vL}=-21/16$ and $g_{LL}=-369D/2048$. Maintaining $g_v=0$ requires $da/dL=-g_{vL}/g_{vv}=-21D/128$, hence

$$\frac{d^2g(a)}{dL^2}=g_{LL}-\frac{g_{vL}^2}{g_{vv}}=\frac{9D}{256}.$$

By reflection, $b$ moves at the same rate and $g(b)$ has the opposite second derivative. Thus $\Delta S_*\approx 9DL^2/256$: the sum rises.

**Student:** And if I keep the original circuit, but move each input limit $\delta$ = 50 mV farther from the middle?

**Lecturer:** You leave a maximum, so you lose. To second order each end costs $|g_{vv}|\delta^2/2$, giving $\Delta S\approx-8\delta^2/D$.

Now check by calculation. For the three changed circuits, solve $f'=-1$ afresh; for the shifted limits, evaluate $S$ directly.

| Change | Predicted $\Delta S$ (mV) | Calculated $\Delta S$ (mV) |
|---|---|---|
| Lower supply | -150.0 | -150.0 |
| Higher thresholds | +100.0 | +100.0 |
| Wider nMOS | +35.5 | +34.7 |
| Limits moved outward | -9.5 | -8.7 |

The first two predictions match because the symmetric levels give $S_*=V_{DD}/2+V_T$, which is linear in both parameters.

**Student:** So the lopsided inverter tolerates more noise?

**Lecturer:** With the input limits kept at the unity-gain points, the margin guaranteed for both levels is the smaller of the two. To first order, the motion of the points cancels from the sum but enters each margin:

$$\frac{dNM_L}{dL}=\frac{da}{dL}+\frac{db}{dL}-\frac{\partial f}{\partial L}(b)=-\frac{3D}{16}.$$

This predicts that $NM_L$ drops by 273 mV, and the calculation gives 250 mV. The margins become $NM_L$ = 0.875 V and $NM_H$ = 1.410 V: their sum has grown, while the smaller one has shrunk.